**Coulomb levels in dimension d and the effective dimension of a quantum well**

In effective units the levels are $E_n=-1/(n+(d-3)/2)^2$, and the 1s-2s spacing is $16d/(d^2-1)^2$; here $d$ is the dimension, $n$ the principal quantum number, and energies are in effective Rydbergs. The program asserts that diagonalization of the radial problem reproduces these levels for s and p states at four values of $d$, and the spacing for the s states. It also asserts that terminated series solve the radial equation for symbolic $d$ in four cases, and that one unterminated series grows exponentially. For a model well with infinite barriers and one subband per particle, it asserts the averaged potential at one point against direct double quadrature, the stability of the levels under basis enlargement, and the approach to $d=2$ for a very thin well. The sensitivity of $d$ to the spacing is asserted against finite differences. The output gives $d=2.225$, 2.365 and 2.477 for widths of 5, 10 and 15 nm. At 10 nm, the 1s binding energy predicted from $d$ is 0.16 % below the value computed for the well.

## Verification by program

```python
"""
Coulomb problem in dimension d and the effective dimension of a quantum well.

Result under test, in effective units (length a*, energy Ry*):
    -(R'' + (d-1) R'/r) + l(l+d-2) R/r^2 - (2/r) R = E R
has bound levels E_n = -1/(n + (d-3)/2)^2, n = l+1, l+2, ...
and the 1s-2s spacing is 16 d/(d^2-1)^2, which can be inverted for d.

d: dimension, l: angular momentum, n: principal quantum number,
kappa: decay constant with E = -kappa^2, L: well width.
The quantum well has infinite barriers; electron and hole are kept in their
lowest subbands, which leaves a two-dimensional problem with a softened
attraction. Its levels are computed by diagonalization.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre


def level_formula(n, d):
    return -1.0 / (n + (d - 3) / 2) ** 2


def spacing_formula(d):
    return 16 * d / (d**2 - 1) ** 2


def dimension_from_spacing(delta):
    return brentq(lambda d: spacing_formula(d) - delta, 1.01, 20, xtol=1e-13)


def radial_levels(d, l, potential, size=30, beta=1.0):
    """Galerkin levels from the energy integral with measure r^(d-1) dr.
    Integrals use the trapezoidal rule in t = ln r."""
    step = 0.01
    r = np.exp(np.arange(-30, 5.3, step))
    x = 2 * beta * r
    a = 2 * l + d - 1
    poly = np.array([eval_genlaguerre(j, a, x) for j in range(size)])
    dpoly = np.array([-eval_genlaguerre(j - 1, a + 1, x) if j > 0
                      else np.zeros_like(x) for j in range(size)])
    envelope = r**l * np.exp(-beta * r)
    R = envelope * poly
    dR = envelope * ((l / r - beta) * poly + 2 * beta * dpoly)
    weight = step * r**d
    v = l * (l + d - 2) / r**2 + potential(r)
    H = (dR * weight) @ dR.T + (R * weight * v) @ R.T
    S = (R * weight) @ R.T
    return eigh(H, S, eigvals_only=True)


def coulomb(r):
    return -2 / r


gauss_x, gauss_w = np.polynomial.legendre.leggauss(80)


def well_potential(L):
    """Attraction averaged over both cos^2 subband densities. The density of
    the separation z = |z_e - z_h| is known in closed form; z = rho sinh(t)
    removes the near-singularity at small in-plane distance rho."""
    k = 2 * np.pi / L

    def potential(rho):
        rho = np.atleast_1d(rho)
        top = np.arcsinh(L / rho)
        t = 0.5 * top[:, None] * (gauss_x + 1)
        z = rho[:, None] * np.sinh(t)
        density = ((L - z) * (1 + 0.5 * np.cos(k * z))
                   + 1.5 * np.sin(k * z) / k) / L**2
        return -4 * 0.5 * top * (density @ gauss_w)
    return potential


# --- Levels and spacing: diagonalization against the formulas
print("Coulomb levels by diagonalization, formula in brackets (Ry*)")
worst = 0.0
for d in (2.0, 2.25, 2.5, 3.0):
    for l in (0, 1):
        found = radial_levels(d, l, coulomb)[:2]
        expected = [level_formula(l + 1 + k, d) for k in range(2)]
        worst = max(worst, np.max(np.abs(found - expected)))
        if l == 0:
            assert abs(found[1] - found[0] - spacing_formula(d)) < 1e-6
            print(f"d={d:.2f}: 1s {found[0]:.5f} [{expected[0]:.5f}],"
                  f" 2s {found[1]:.5f} [{expected[1]:.5f}],"
                  f" spacing {found[1] - found[0]:.5f}")
assert worst < 1e-6
print(f"largest deviation, s and p levels: {worst:.0e} Ry*")

# --- Terminated series inserted in the radial equation, d left symbolic
r_s, d_s = sp.symbols("r d", positive=True)
for n, l in ((1, 0), (2, 0), (3, 0), (3, 1)):
    kap = 2 / (2 * n + d_s - 3)
    c, series = sp.Integer(1), sp.Integer(0)
    for k in range(n - l):
        series += c * r_s**k
        c = (c * (kap * (2 * k + 2 * l + d_s - 1) - 2)
             / ((k + 1) * (k + 2 * l + d_s - 1)))
    front = r_s**l * sp.exp(-kap * r_s)
    R = front * series
    residual = (-sp.diff(R, r_s, 2) - (d_s - 1) * sp.diff(R, r_s) / r_s
                + l * (l + d_s - 2) * R / r_s**2 - 2 * R / r_s + kap**2 * R)
    assert sp.simplify(sp.expand(residual / front)) == 0

# --- Unterminated series: R must grow like exp(+kappa r) up to a power
kappa_off, d_off = 0.9, 2.5


def log_abs_solution(r):
    term, total = 1.0, 0.0
    for k in range(700):
        total += term
        term *= (r * (kappa_off * (2 * k + d_off - 1) - 2)
                 / ((k + 1) * (k + d_off - 1)))
    return np.log(abs(total)) - kappa_off * r


growth = (log_abs_solution(80.0) - log_abs_solution(40.0)) / 40
assert abs(growth / kappa_off - 1) < 0.05  # power-law factor remains
print(f"off-level kappa={kappa_off} at d={d_off}: growth rate of ln|R| "
      f"between r=40 and 80 a*: {growth:.3f} per a*")

# --- Averaged well potential against the double integral that defines it
L_test, rho_test = 1.0, 0.5
z = 0.5 * L_test * gauss_x
p = 0.5 * L_test * gauss_w * 2 / L_test * np.cos(np.pi * z / L_test) ** 2
direct = -2 * p @ (1 / np.hypot(rho_test, z[:, None] - z[None, :])) @ p
assert abs(direct - well_potential(L_test)(rho_test)[0]) < 1e-8

# --- Model parameters and effective units
m_e, m_h, eps, width_nm = 0.10, 0.15, 12.0, 10.0
mu = m_e * m_h / (m_e + m_h)
ry_mev = const.Rydberg * const.h * const.c / const.e * 1e3
a0_nm = const.physical_constants["Bohr radius"][0] * 1e9
Ry = ry_mev * mu / eps**2
a_star = a0_nm * eps / mu
print(f"m_e={m_e:.2f}, m_h={m_h:.2f}, mu={mu:.3f} electron masses,"
      f" eps={eps:.0f}")
print(f"Ry* = {Ry:.4f} meV, a* = {a_star:.4f} nm")
for name, mass in (("electron", m_e), ("hole", m_h)):
    gap = 3 * ry_mev * (np.pi * a0_nm / width_nm) ** 2 / mass
    print(f"{name} gap between subbands 1 and 2 at {width_nm:.0f} nm: "
          f"{gap:.1f} meV")

# --- Thin-well limit
thin = radial_levels(2.0, 0, well_potential(0.01))
d_thin = dimension_from_spacing(thin[1] - thin[0])
assert 2 < d_thin < 2.02
print(f"thin well, L = 0.01 a*: d = {d_thin:.4f}")

# --- Wells of several widths: d from the spacing, then predictions
dimensions = []
for width in (5.0, 10.0, 15.0):
    pot = well_potential(width / a_star)
    E = radial_levels(2.0, 0, pot)
    E_large = radial_levels(2.0, 0, pot, size=45)
    change = np.max(np.abs(E[:3] - E_large[:3]))
    assert change < 1e-4
    E = E_large
    delta = E[1] - E[0]
    d_eff = dimension_from_spacing(delta)
    d_bind = 1 + 2 / np.sqrt(-E[0])
    dimensions.append(d_eff)
    print(f"width {width:.0f} nm = {width / a_star:.4f} a*:"
          f" basis change {change:.0e} Ry*")
    print(f"  spacing 1s-2s {delta:.4f} Ry* = {delta * Ry:.3f} meV;"
          f" d = {d_eff:.4f}")
    print(f"  d from the 1s binding energy instead: {d_bind:.4f}")
    for n in (1, 2, 3):
        print(f"  {n}s binding: computed {-E[n - 1] * Ry:.3f} meV,"
              f" predicted from d {-level_formula(n, d_eff) * Ry:.3f} meV")
    if width == width_nm:
        delta_main, d_main = delta, d_eff
        mismatch = level_formula(1, d_eff) / E[0] - 1
        assert abs(mismatch) < 0.15
        print(f"  relative error of predicted 1s binding: "
              f"{100 * mismatch:.2f} %")
assert 2 < dimensions[0] < dimensions[1] < dimensions[2] < 3

# --- Hand iteration for the main well
d_iter = 2.5
iterates = [d_iter]
for _ in range(5):
    d_iter = np.sqrt(1 + 4 * np.sqrt(d_iter / delta_main))
    iterates.append(d_iter)
assert abs(d_iter - d_main) < 1e-3
print("iteration for d at 10 nm: " + ", ".join(f"{v:.5f}" for v in iterates))
print(f"slope of the iteration at the root: "
      f"{(d_main**2 - 1) / (4 * d_main**2):.4f}")

# --- Sensitivity to the spacing and to the effective Rydberg
slope = -(d_main**2 - 1) ** 3 / (16 * (3 * d_main**2 + 1))
h = 1e-4
numeric = (dimension_from_spacing(delta_main + h)
           - dimension_from_spacing(delta_main - h)) / (2 * h)
assert abs(numeric / slope - 1) < 1e-5
print(f"dd/d(spacing) at 10 nm: {slope / Ry:.4f} per meV")
d_shifted = dimension_from_spacing(delta_main / 1.05)
print(f"same spacing in meV, Ry* larger by 5 %: d = {d_shifted:.4f}")

print("all good")
```

Running it gives:

```
Coulomb levels by diagonalization, formula in brackets (Ry*)
d=2.00: 1s -4.00000 [-4.00000], 2s -0.44444 [-0.44444], spacing 3.55556
d=2.25: 1s -2.56000 [-2.56000], 2s -0.37870 [-0.37870], spacing 2.18130
d=2.50: 1s -1.77778 [-1.77778], 2s -0.32653 [-0.32653], spacing 1.45125
d=3.00: 1s -1.00000 [-1.00000], 2s -0.25000 [-0.25000], spacing 0.75000
largest deviation, s and p levels: 3e-12 Ry*
off-level kappa=0.9 at d=2.5: growth rate of ln|R| between r=40 and 80 a*: 0.867 per a*
m_e=0.10, m_h=0.15, mu=0.060 electron masses, eps=12
Ry* = 5.6690 meV, a* = 10.5835 nm
electron gap between subbands 1 and 2 at 10 nm: 112.8 meV
hole gap between subbands 1 and 2 at 10 nm: 75.2 meV
thin well, L = 0.01 a*: d = 2.0079
width 5 nm = 0.4724 a*: basis change 2e-05 Ry*
  spacing 1s-2s 2.2805 Ry* = 12.928 meV; d = 2.2251
  d from the 1s binding energy instead: 2.2247
  1s binding: computed 15.118 meV, predicted from d 15.108 meV
  2s binding: computed 2.189 meV, predicted from d 2.180 meV
  3s binding: computed 0.833 meV, predicted from d 0.831 meV
width 10 nm = 0.9449 a*: basis change 3e-06 Ry*
  spacing 1s-2s 1.7923 Ry* = 10.161 meV; d = 2.3654
  d from the 1s binding energy instead: 2.3643
  1s binding: computed 12.183 meV, predicted from d 12.163 meV
  2s binding: computed 2.022 meV, predicted from d 2.002 meV
  3s binding: computed 0.793 meV, predicted from d 0.788 meV
  relative error of predicted 1s binding: -0.16 %
width 15 nm = 1.4173 a*: basis change 9e-07 Ry*
  spacing 1s-2s 1.5035 Ry* = 8.523 meV; d = 2.4767
  d from the 1s binding energy instead: 2.4747
  1s binding: computed 10.427 meV, predicted from d 10.399 meV
  2s binding: computed 1.904 meV, predicted from d 1.876 meV
  3s binding: computed 0.764 meV, predicted from d 0.756 meV
iteration for d at 10 nm: 2.50000, 2.39252, 2.37096, 2.36656, 2.36566, 2.36547
slope of the iteration at the root: 0.2053
dd/d(spacing) at 10 nm: -0.0601 per meV
same spacing in meV, Ry* larger by 5 %: d = 2.3955
all good
```
